\section*{Conventions}

The elementary charge is $e>0$, the crystal permittivity is $\varepsilon$, and $F$ is the uniform electric field inside the crystal. Electron and hole have isotropic parabolic bands with masses $m_e$ and $m_h$, and $\mu=m_em_h/(m_e+m_h)$. The three-dimensional exciton units
\begin{equation}
a=\frac{4\pi\varepsilon\hbar^2}{\mu e^2},\qquad
\mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}=\frac{e^2}{8\pi\varepsilon a},\qquad
f=\frac{eFa}{\mathrm{Ry}}
\label{units}
\end{equation}
are used in both dimensions $d=3$ and $d=2$. The ideal two-dimensional exciton has its motion confined to a plane, the same interaction $-e^2/(4\pi\varepsilon r)$, and a field in that plane. The Stark shift means the term of second order in $f$ in perturbation theory.

\section*{Problem 1. The exciton in a field}

(a) Separate the centre of mass and write the relative Hamiltonian in exciton units. (b) Verify the ground states for $d=3$ and $d=2$ at zero field.

\textbf{Solution.} (a) Let the field point along $x$. The electron has potential energy $+eFx_e$ and the hole has $-eFx_h$. Their sum is $eF(x_e-x_h)$, which contains the relative coordinate $\mathbf r=\mathbf r_e-\mathbf r_h$ and not the centre of mass. The centre of mass therefore moves freely, because the pair is neutral. The relative Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2\mu}\nabla^2-\frac{e^2}{4\pi\varepsilon r}+eFx .
\end{equation}
Measure lengths in $a$ and energies in $\mathrm{Ry}$. By (\ref{units}), $\hbar^2/(2\mu a^2)=\mathrm{Ry}$ and $e^2/(4\pi\varepsilon a)=2\,\mathrm{Ry}$, so that
\begin{equation}
H=H_0+fx,\qquad H_0=-\nabla^2-\frac{2}{r}.
\label{ham}
\end{equation}

(b) Try $\psi_0=N e^{-\kappa r}$. The radial Laplacian in $d$ dimensions gives
\begin{equation}
H_0\psi_0=\left[-\kappa^2+\frac{(d-1)\kappa-2}{r}\right]\psi_0 .
\end{equation}
The $1/r$ term vanishes for $\kappa=2/(d-1)$, and then $E_0=-\kappa^2$. The normalised results are
\begin{equation}
d=3:\ \psi_0=\frac{e^{-r}}{\sqrt{\pi}},\ E_0=-1;\qquad
d=2:\ \psi_0=\sqrt{\frac{8}{\pi}}\,e^{-2r},\ E_0=-4 .
\label{ground}
\end{equation}
Both functions are free of nodes, so they are the nondegenerate ground states.

\section*{Problem 2. The Dalgarno--Lewis equation}

Write the first-order wave function as $fG\psi_0$. Find the equation for $G$ and two expressions for the second-order coefficient $E_2$, defined by $E=E_0+E_2f^2+\dots$

\textbf{Solution.} The first-order energy is $\langle x\rangle=0$ by reflection symmetry, where $\langle\cdot\rangle$ is the average over $\psi_0^2$. The first-order equation is therefore
\begin{equation}
(H_0-E_0)\,G\psi_0=-x\psi_0 .
\end{equation}
Since $(H_0-E_0)\psi_0=0$, the terms without a derivative of $G$ cancel on the left:
\begin{equation}
(H_0-E_0)G\psi_0=-\psi_0\nabla^2G-2\nabla\psi_0\cdot\nabla G
=-\frac{1}{\psi_0}\nabla\cdot\left(\psi_0^2\nabla G\right).
\end{equation}
Hence
\begin{equation}
\nabla\cdot\left(\psi_0^2\nabla G\right)=\psi_0^2x .
\label{dl}
\end{equation}
With $\psi_0\propto e^{-\kappa r}$ this becomes
\begin{equation}
\nabla^2G-2\kappa\,\frac{\partial G}{\partial r}=x .
\label{dlc}
\end{equation}
The second-order energy is the matrix element of $x$ between $\psi_0$ and $G\psi_0$. Multiplying (\ref{dl}) by $G$ and integrating by parts gives a second form:
\begin{equation}
E_2=\langle xG\rangle=-\langle|\nabla G|^2\rangle .
\label{e2}
\end{equation}
The boundary terms vanish for a $G$ that grows as a power of $r$ and has a bounded gradient at the origin. The second form shows that $E_2<0$.

Two square-integrable solutions $G\psi_0$ differ by a multiple of $\psi_0$, because the ground state is nondegenerate. This adds a constant to $G$ and leaves $E_2$ unchanged, since $\langle x\rangle=0$. Any such solution of (\ref{dlc}) is therefore sufficient.

\section*{Problem 3. Three dimensions}

Solve (\ref{dlc}) for $d=3$ and evaluate $E_2$ in both forms.

\textbf{Solution.} Put $x=r\cos\theta$ and $G=g(r)\cos\theta$, with $\theta$ measured from the field axis. With $\kappa=1$,
\begin{equation}
g''+\frac{2g'}{r}-\frac{2g}{r^2}-2g'=r .
\end{equation}
Insert $g=Ar+Br^2$. The $1/r$ terms cancel, and what remains is $4B-2A-4Br=r$. Thus $B=-1/4$, $A=-1/2$, and
\begin{equation}
G=-\left(\frac r2+\frac{r^2}{4}\right)\cos\theta .
\end{equation}
The radial moments are
\begin{equation}
\langle r^n\rangle=4\int_0^\infty r^{n+2}e^{-2r}\,dr=\frac{(n+2)!}{2^{n+1}},
\end{equation}
so $\langle r\rangle=3/2$, $\langle r^2\rangle=3$ and $\langle r^3\rangle=15/2$. The angular average of $\cos^2\theta$ is $1/3$. The first form of (\ref{e2}) gives
\begin{equation}
E_2=-\frac13\left(\frac{\langle r^2\rangle}{2}+\frac{\langle r^3\rangle}{4}\right)
=-\frac13\left(\frac32+\frac{15}{8}\right)=-\frac98 .
\label{res3}
\end{equation}
For the second form, average $|\nabla G|^2=g'^2\cos^2\theta+(g^2/r^2)\sin^2\theta$:
\begin{equation}
\langle|\nabla G|^2\rangle=\frac13\left\langle\frac{(1+r)^2}{4}\right\rangle
+\frac23\left\langle\left(\frac12+\frac r4\right)^2\right\rangle
=\frac{7}{12}+\frac{13}{24}=\frac98 ,
\end{equation}
in agreement with (\ref{res3}).

\section*{Problem 4. Two dimensions}

Repeat the calculation for the ideal two-dimensional exciton in an in-plane field.

\textbf{Solution.} Put $x=r\cos\varphi$ and $G=g(r)\cos\varphi$. Now $\kappa=2$, and
\begin{equation}
g''+\frac{g'}{r}-\frac{g}{r^2}-4g'=r .
\end{equation}
The trial form $g=Ar+Br^2$ leaves $3B-4A-8Br=r$. Hence $B=-1/8$ and $A=3B/4=-3/32$:
\begin{equation}
G=-\left(\frac{3r}{32}+\frac{r^2}{8}\right)\cos\varphi .
\end{equation}
The moments are
\begin{equation}
\langle r^n\rangle=16\int_0^\infty r^{n+1}e^{-4r}\,dr=\frac{(n+1)!}{4^n},
\end{equation}
so $\langle r^2\rangle=\langle r^3\rangle=3/8$. The angular average of $\cos^2\varphi$ is $1/2$, and
\begin{equation}
E_2=-\frac12\left(\frac{3}{32}+\frac18\right)\frac38=-\frac{21}{512}.
\label{res2}
\end{equation}
At equal $f$ and $\mathrm{Ry}$, the three-dimensional shift is larger than the two-dimensional one by the factor $(9/8)/(21/512)=192/7$.

\section*{Problem 5. A variational bound}

Show that the functional
\begin{equation}
J[G]=\langle|\nabla G|^2\rangle+2\langle xG\rangle
\end{equation}
is an upper bound to $E_2$, and evaluate the bound for $G=\lambda x$.

\textbf{Solution.} Let $G_1$ solve (\ref{dl}) and write $G=G_1+\eta$, where $\eta$ satisfies the same boundary conditions. Integration by parts with (\ref{dl}) gives $2\langle\nabla G_1\cdot\nabla\eta\rangle=-2\langle x\eta\rangle$. This cancels the other term linear in $\eta$. From (\ref{e2}), $J[G_1]=-E_2+2E_2=E_2$, so
\begin{equation}
J[G]=E_2+\langle|\nabla\eta|^2\rangle\ge E_2 .
\end{equation}
For $G=\lambda x$ one has $J=\lambda^2+2\lambda\langle x^2\rangle$. The minimum lies at $\lambda=-\langle x^2\rangle$ and equals $-\langle x^2\rangle^2$.

In three dimensions $\langle x^2\rangle=\langle r^2\rangle/3=1$, and the bound is $-1$. In two dimensions $\langle x^2\rangle=\langle r^2\rangle/2=3/16$, and the bound is $-9/256$. Both lie above the values in (\ref{res3}) and (\ref{res2}), as they must. The linear factor recovers $8/9$ of the shift for $d=3$ and $6/7$ of it for $d=2$.

\section*{Problem 6. Polarisability and induced dipole}

Restore the units. Define the polarisability $\alpha$ by $\Delta E=-\alpha F^2/2$, and find $\alpha$ and the induced dipole moment.

\textbf{Solution.} The shifts are
\begin{equation}
\Delta E_{3}=-\frac98 f^2\,\mathrm{Ry},\qquad
\Delta E_{2}=-\frac{21}{512}f^2\,\mathrm{Ry}.
\label{shifts}
\end{equation}
Write either one as $-Cf^2\,\mathrm{Ry}$. Then $\alpha=2Ce^2a^2/\mathrm{Ry}$, and $e^2/\mathrm{Ry}=8\pi\varepsilon a$ from (\ref{units}) gives $\alpha=4\pi\varepsilon\,(4C)\,a^3$:
\begin{equation}
\alpha_{3}=4\pi\varepsilon\,\frac92\,a^3,\qquad
\alpha_{2}=4\pi\varepsilon\,\frac{21}{128}\,a^3 .
\label{pol}
\end{equation}
Since $a\propto\varepsilon/\mu$, both polarisabilities scale as $\varepsilon^4/\mu^3$.

To first order in $f$, the mean relative coordinate in ordinary units is $2fa\langle xG\rangle=-2Cfa$. The electron is displaced against the field relative to the hole. The dipole moment is $-e$ times this coordinate:
\begin{equation}
p=2Cefa=\alpha F .
\end{equation}
It points along the field and, for $d=3$, equals $(9/4)efa$.

\section*{Problem 7. Electroabsorption of a semiconductor crystal at low temperature}

A model semiconductor crystal is held at 10 K. At this temperature it has an assumed reduced mass of 0.12 free-electron masses and an assumed relative permittivity of 8. The internal field is $F(t)=F_0\cos\Omega t$ with $F_0$ equal to 10000 V/cm. The ground-state exciton line is taken as
\begin{equation}
A(E)=\frac{A_0}{1+(E-E_X)^2/\Gamma^2}
\end{equation}
with an assumed half width at half maximum $\Gamma$ of 5 meV. The model lets the line centre follow the instantaneous Stark shift, while $A_0$, $\Gamma$ and the band gap stay fixed.

(a) Find $a$, $\mathrm{Ry}$ and $f$ at the field maximum. (b) Find the shift and the induced dipole there. (c) Find the absorption change at frequency $2\Omega$ to first order in the shift. (d) Express $\alpha_3$ through the measured signal. (e) Find the shift for an ideal two-dimensional channel with the same $\mu$ and $\varepsilon$ and an in-plane field $F_0$.

\textbf{Solution.} (a) Equation (\ref{units}) gives $a$ = 3.53 nm and $\mathrm{Ry}$ = 25.5 meV. The field parameter is $f$ = 0.138.

(b) From (\ref{shifts}), the line centre moves to lower energy by $|\Delta_0|$ = 0.549 meV at the field maximum. The induced dipole corresponds to a charge separation $p/e$ of 1.10 nm.

(c) The instantaneous shift is
\begin{equation}
\Delta(t)=-|\Delta_0|\cos^2\Omega t=-\frac{|\Delta_0|}{2}\left(1+\cos2\Omega t\right).
\end{equation}
The shifted line is $A(E-\Delta)$, which equals $A(E)-\Delta\,A'(E)$ to first order. The coefficient of $\cos2\Omega t$ is therefore
\begin{equation}
S(E)=\frac{|\Delta_0|}{2}\,A'(E).
\end{equation}
It is positive below the line centre and negative above it. The slope of the Lorentzian is extremal where $A''=0$, at $E-E_X=\mp\Gamma/\sqrt3$, and its magnitude there is $3\sqrt3A_0/(8\Gamma)$. The largest signal is
\begin{equation}
\frac{S_{\max}}{A_0}=\frac{3\sqrt3}{16}\,\frac{|\Delta_0|}{\Gamma}.
\label{signal}
\end{equation}
For the model crystal this ratio is 0.0356. The maximum lies 2.89 meV below the line centre. Within this first-order treatment, its position does not depend on $F_0$, and its height grows as $F_0^2$.

(d) Insert $|\Delta_0|=\alpha_3F_0^2/2$ into (\ref{signal}) and solve:
\begin{equation}
\alpha_3=\frac{32}{3\sqrt3}\,\frac{\Gamma}{F_0^2}\,\frac{S_{\max}}{A_0}.
\end{equation}
The signal height, the line width and the internal field thus determine the polarisability. Equation (\ref{pol}) then gives $a$ if $\varepsilon$ is known.

(e) The values of $a$, $\mathrm{Ry}$ and $f$ are those of part (a). The second expression in (\ref{shifts}) gives a shift to lower energy of 0.0200 meV, which is smaller than the result of part (b) by the factor $192/7$.